\section*{Leading Permanent Multipoles of Tetrahedral TiCl4 and Octahedral WF6}

\section{Where the multipole expansion of a halide precursor begins}

Suppose that a calculation on a precursor vapour replaces each molecule by a single site carrying a few multipole moments. One has to decide at which order the list of moments may stop. For a neutral molecule it is tempting to keep the dipole and the quadrupole. For TiCl$_4$ and WF$_6$ that choice removes the permanent electrostatic field altogether: the first moment that survives is the octupole in TiCl$_4$ and the hexadecapole in WF$_6$.

\subsection{Model and definition of the moments}

Place $N$ ligands at $\mathbf r_i=R\,\mathbf n_i$, where the $\mathbf n_i$ are unit vectors, and give each the charge $-q$ with $q\neq0$. The central atom sits at the origin with charge $+Nq$, so the molecule is neutral. The nuclei are held at the regular tetrahedral or octahedral geometry. ``Permanent'' refers to the moments of this undistorted structure, in the absence of an external field.

Let the field point be $r\mathbf u$, with $|\mathbf u|=1$ and $r>R$. With $k=1/(4\pi\varepsilon_0)$, $c_i=\mathbf n_i\cdot\mathbf u$ and $t=R/r<1$, the distance to ligand $i$ gives
\begin{equation}
\frac{1}{|r\mathbf u-\mathbf r_i|}=\frac1r\,\frac{1}{\sqrt{1-2c_it+t^2}}
=\frac1r\sum_{l=0}^{\infty}t^l P_l(c_i).
\label{eq:gen}
\end{equation}
The coefficients $P_l$ are the Legendre polynomials. To find the first few, set $x=-2ct+t^2$ and use
\begin{equation}
(1+x)^{-1/2}=1-\tfrac12x+\tfrac38x^2-\tfrac5{16}x^3+\tfrac{35}{128}x^4+\dots
\label{eq:binom}
\end{equation}
Through order $t^4$, $x^2=4c^2t^2-4ct^3+t^4$, $x^3=-8c^3t^3+12c^2t^4$ and $x^4=16c^4t^4$. Collecting powers of $t$ gives
\begin{align}
P_0&=1,\qquad P_1=c,\qquad P_2=\tfrac12(3c^2-1),\nonumber\\
P_3&=\tfrac12(5c^3-3c),\qquad P_4=\tfrac18(35c^4-30c^2+3).
\label{eq:leg}
\end{align}
Multiplying \eqref{eq:gen} by the charges and summing, we obtain
\begin{equation}
V(r\mathbf u)=k\sum_l\frac{A_l(\mathbf u)}{r^{l+1}},\qquad
A_l(\mathbf u)=-qR^l\sum_{i=1}^N P_l(c_i)\quad(l\ge1).
\label{eq:pot}
\end{equation}
The central charge lies at the origin and enters only $l=0$, where $A_0=Nq-Nq=0$.

The function $A_l(\mathbf u)$ contains the whole moment of order $l$. By the addition theorem it equals $\frac{4\pi}{2l+1}\sum_m Q_{lm}Y_{lm}(\mathbf u)$, where the $Q_{lm}$ are the $2l+1$ spherical moments, $Q_{lm}=\sum_i q_ir_i^lY_{lm}^*(\hat{\mathbf r}_i)$. The $Y_{lm}$ are linearly independent, so $A_l$ vanishes in every direction if and only if all components of order $l$ vanish. In Cartesian language, $A_3(\mathbf u)=\sum_{abc}\Omega_{abc}u_au_bu_c$ with $\Omega_{abc}$ the traceless octupole tensor.

\subsection{Tetrahedron: the octupole}

Write $\mathbf n_i=\mathbf s_i/\sqrt3$ with
\begin{equation}
\mathbf s_i\in\{(1,1,1),\,(1,-1,-1),\,(-1,1,-1),\,(-1,-1,1)\}.
\label{eq:tet}
\end{equation}
Three properties can be read off this list: each component sums to zero over the four ligands; the product of two different components also sums to zero; and $s_xs_ys_z=+1$ for every ligand.

The first property gives $\sum_ic_i=0$, hence $A_1=0$. For the squares, $s_a^2=1$ and the cross terms cancel by the second property:
\begin{equation}
\sum_ic_i^2=\tfrac13\sum_i(\mathbf s_i\cdot\mathbf u)^2
=\tfrac13\cdot4\,(u_x^2+u_y^2+u_z^2)=\tfrac43 .
\label{eq:tet2}
\end{equation}
Therefore
\begin{equation}
A_2=-qR^2\left(\tfrac32\cdot\tfrac43-\tfrac12\cdot4\right)=0 .
\label{eq:tetquad}
\end{equation}

For the cubes, expand
\begin{equation}
(\mathbf s\cdot\mathbf u)^3=\sum_as_a^3u_a^3+3\sum_{a\ne b}s_a^2s_b\,u_a^2u_b+6\,s_xs_ys_z\,u_xu_yu_z .
\label{eq:cube}
\end{equation}
Because $s_a^2=1$, the first two groups are linear in the components of $\mathbf s$ and vanish on summation. The last group contributes $6u_xu_yu_z$ from each of the four ligands. Dividing by $(\sqrt3)^3=3\sqrt3$,
\begin{equation}
\sum_ic_i^3=\frac{24}{3\sqrt3}\,u_xu_yu_z=\frac{8}{\sqrt3}\,u_xu_yu_z .
\label{eq:tet3}
\end{equation}
The term $-\frac32c$ of $P_3$ sums to zero, so
\begin{equation}
A_3(\mathbf u)=-\frac{20}{\sqrt3}\,qR^3\,u_xu_yu_z .
\label{eq:oct}
\end{equation}
This is not identically zero, which establishes the result for the tetrahedron. In the contraction $\sum\Omega_{abc}u_au_bu_c$ the element $\Omega_{xyz}$ appears six times, once for each ordering of its indices, so $\Omega_{xyz}=-10qR^3/(3\sqrt3)$.

The inequality of arithmetic and geometric means gives $u_x^2u_y^2u_z^2\le(1/3)^3$, or $|u_xu_yu_z|\le1/(3\sqrt3)$. The largest magnitude of $A_3$ is thus $\frac{20}{9}qR^3$. It is reached with negative sign along a bond and with positive sign in the opposite direction, through the face between three ligands.

\subsection{Octahedron: the hexadecapole}

The ligands now lie along $\pm x,\pm y,\pm z$, and the values of $c_i$ are $\pm u_x,\pm u_y,\pm u_z$. Since $P_l(-c)=-P_l(c)$ for odd $l$, opposite ligands cancel and every odd moment vanishes. For $l=2$, $\sum_ic_i^2=2(u_x^2+u_y^2+u_z^2)=2$, so
\begin{equation}
A_2=-qR^2\left(\tfrac32\cdot2-\tfrac12\cdot6\right)=0 .
\label{eq:ohquad}
\end{equation}
With $S_4=u_x^4+u_y^4+u_z^4$ we have $\sum_ic_i^4=2S_4$, and \eqref{eq:leg} gives
\begin{align}
A_4(\mathbf u)&=-\frac{qR^4}{8}\left(35\cdot2S_4-30\cdot2+3\cdot6\right)\nonumber\\
&=-\frac{35}{4}\,qR^4\left(S_4-\frac35\right).
\label{eq:hex}
\end{align}
On the unit sphere $S_4$ ranges from $1/3$, along the body diagonals, to $1$, along the bonds. Hence $A_4=-\frac72qR^4$ along a bond and $+\frac73qR^4$ along a diagonal. The first nonvanishing moment of the octahedron is the hexadecapole.

\subsection{What survives for a real charge cloud}

Electrons are not point charges, so it matters which part of the result rests on symmetry alone. For any charge distribution with the symmetry of the molecule, $r^lA_l(\hat{\mathbf r})$ is a homogeneous polynomial of degree $l$ that satisfies Laplace's equation and is unchanged by the symmetry operations.

The twofold rotations of the tetrahedron reverse two coordinates at a time. An allowed monomial $x^ay^bz^c$ must therefore have exponents that are all even or all odd. No such monomial has degree 1. At degree 2 the threefold rotations, which permute the axes cyclically, leave only $x^2+y^2+z^2$. Its Laplacian is $6$, not zero, so it is excluded. At degree 3 the only candidate is $xyz$, whose Laplacian vanishes. An octupole is thus allowed, and nothing before it.

The octahedron also has inversion, which excludes all odd degrees. The arguments for degree 2 still hold. At degree 4 the invariant polynomial has the form $\alpha(x^4+y^4+z^4)+\beta(x^2y^2+y^2z^2+z^2x^2)$. Its Laplacian is $(12\alpha+4\beta)(x^2+y^2+z^2)$, so $\beta=-3\alpha$ and one invariant remains. On the unit sphere $x^2y^2+y^2z^2+z^2x^2=(1-S_4)/2$, which turns this invariant into $\frac52\alpha(S_4-\frac35)$, the angular form found in \eqref{eq:hex}.

In a neutral molecule, symmetry therefore forces the lower moments to vanish, but it merely permits the leading one. To see how that one could be lost, let each ligand also carry a dipole $\mu$ pointing outward along its bond, as happens when its electrons are drawn towards the centre. A point dipole is the limit of two opposite charges a small distance apart, so its contribution follows from differentiating $R^l$ with respect to $R$. Along a bond,
\begin{equation}
A_l=-a_l\left(qR^l-l\,\mu R^{l-1}\right)=-a_lR^l\left(q-\frac{l\mu}{R}\right),
\label{eq:dip}
\end{equation}
with $a_3=20/9$ for the tetrahedron and $a_4=7/2$ for the octahedron. The leading moment would vanish if $\mu=qR/l$. In the point-charge model $\mu=0$, and $q\neq0$ is sufficient.

The leading moment also does not depend on the choice of origin. Moving the origin by $\mathbf d$ changes $r$ and $\mathbf u$ by relative amounts of order $d/r$. This alters the coefficients of higher inverse powers of $r$ but not that of the first one present.

\subsection{Range of the leading term}

Along a bond the next correction can be found from the same sums. In the tetrahedron one ligand has $c=1$ and three have $c=-1/3$. Since $P_4(1/3)=1/81$, the fourth-order sum is $1+3/81=28/27$. Dividing by the third-order sum $20/9$,
\begin{equation}
V=-\frac{20}{9}\frac{kqR^3}{r^4}\left[1+\frac7{15}\frac Rr+\dots\right]
\quad\text{(tetrahedron)}.
\label{eq:fart}
\end{equation}
In the octahedron $l=5$ is absent. For $l=6$ two ligands have $c=\pm1$, with $P_6=1$, and four have $c=0$. Setting $c=0$ in \eqref{eq:gen} leaves $(1+t^2)^{-1/2}$, whose $t^6$ coefficient is $-5/16$. The sum is $2-4\cdot5/16=3/4$, and division by $7/2$ gives
\begin{equation}
V=-\frac72\frac{kqR^4}{r^5}\left[1+\frac3{14}\frac{R^2}{r^2}+\dots\right]
\quad\text{(octahedron)}.
\label{eq:faro}
\end{equation}
The series holds for $r>R$. For $r<R$ the expansion \eqref{eq:gen} diverges, and one needs either the separate charges or a different expansion of the ligand potential, in powers of $r/R$. Direct Coulomb sums at $r=40R$ give correction coefficients of 0.4671 and 0.2148, against the limiting values $7/15=0.4667$ and $3/14=0.2143$.

\subsection{Numbers for the two precursors}

Take $R=2.2$~\AA\ and $q=0.3\,e$ for TiCl$_4$, and $R=1.8$~\AA\ and $q=0.4\,e$ for WF$_6$. The lengths are rough typical bond lengths; the charges are round model parameters. Along a bond,
\begin{align}
A_3&=-\tfrac{20}{9}(0.3)(2.2)^3=-7.10\ e\,\text{\AA}^3\;(-47.9\ e a_0^3),\label{eq:nti}\\
A_4&=-\tfrac72(0.4)(1.8)^4=-14.7\ e\,\text{\AA}^4\;(-187\ e a_0^4).\label{eq:nw}
\end{align}
These two numbers have different dimensions and cannot be ranked directly. Potentials at the same distance can. A convenient scale is the potential $kqR/r^2$ of one uncompensated bond dipole, which at $r=10$~\AA\ is 95.0~mV for TiCl$_4$ and 103.7~mV for WF$_6$. Equations \eqref{eq:fart} and \eqref{eq:faro} then give, to leading order,
\begin{align}
|V|&=95.0\times\tfrac{20}{9}(0.22)^2=10.2\ \text{mV}\quad(\text{TiCl}_4),\nonumber\\
|V|&=103.7\times\tfrac72(0.18)^3=2.1\ \text{mV}\quad(\text{WF}_6).
\label{eq:volts}
\end{align}
At this distance the leading term is smaller than the potential of one bond dipole by a factor of about 9 in the first molecule and about 50 in the second. The full Coulomb sums are $-11.4$ and $-2.13$~mV. Along the bond, the higher multipoles thus add 11\% to the leading term for TiCl$_4$ and 0.8\% for WF$_6$. The first corrections alone account for $\frac7{15}(0.22)=10\%$ and $\frac3{14}(0.18)^2=0.7\%$. Opposite a bond of TiCl$_4$ the octupole term changes sign and the $l=4$ term does not, so there the first correction reduces the magnitude.

\subsection{Electron cloud and thermal motion}

A restricted Hartree--Fock calculation at the same geometries, with the def2-SVP basis, density fitting and an effective core potential on tungsten, replaces the point charges by a computed density. It omits electron correlation, and the basis is small. No point-group symmetry was imposed on the orbitals. All moments below the leading one nevertheless came out smaller than $10^{-12}\,e\,\text{\AA}^l$, as the symmetry argument requires.

The size of the leading moment is another matter. Along a bond the calculation gives $-2.08\,e\,\text{\AA}^3$ for TiCl$_4$, only 29\% of the value in \eqref{eq:nti}, and $-13.0\,e\,\text{\AA}^4$ for WF$_6$, 89\% of the value in \eqref{eq:nw}. The charges that reproduce these moments in the point-charge formulas are $0.088\,e$ and $0.355\,e$, whereas the Mulliken ligand charges have magnitudes $0.232\,e$ and $0.434\,e$. Equation \eqref{eq:dip} suggests a reason. If the Mulliken charges are accepted, outward ligand dipoles of
\begin{align}
\mu&=\tfrac{2.2}{3}(0.232-0.088)=0.11\ e\,\text{\AA}\quad(\text{TiCl}_4),\nonumber\\
\mu&=\tfrac{1.8}{4}(0.434-0.355)=0.04\ e\,\text{\AA}\quad(\text{WF}_6)
\label{eq:mu}
\end{align}
would close the gap. This remains a conjecture, because Mulliken charges depend on the basis, and higher moments of the ligands and of the central atom contribute as well. In this calculation the Mulliken charges, used as point charges, overestimate the TiCl$_4$ octupole by a factor of about 2.6.

Thermal motion breaks the symmetry from moment to moment. A ligand displaced by $\delta$ across its bond, with the other atoms held fixed, creates a dipole of magnitude $q\delta$. Treat that displacement as a harmonic oscillator of mass $m$ and angular frequency $\omega$. Its mean potential energy is half its mean total energy, so $m\omega^2\langle\delta^2\rangle=\frac12\hbar\omega\coth(\hbar\omega/2k_BT)$ and
\begin{equation}
\delta_{\rm rms}^2=\frac{\hbar}{2m\omega}\coth\frac{\hbar\omega}{2k_BT}.
\label{eq:therm}
\end{equation}
Rough bending wavenumbers of 130~cm$^{-1}$ for TiCl$_4$ and 260~cm$^{-1}$ for WF$_6$, with the ligand mass as $m$, give $\delta_{\rm rms}=0.110$ and $0.079$~\AA\ at 300~K. The dipoles are $0.033$ and $0.031\,e\,\text{\AA}$. At 10~\AA\ along the dipole they produce 4.8 and 4.5~mV. At 600~K the values rise to 6.6 and 6.1~mV.

For WF$_6$ the potential of this rms dipole at 300~K is therefore about twice the largest static hexadecapole potential at this distance. For TiCl$_4$ it is about half the largest point-charge octupole potential, but larger than the 3.0~mV that follows from the Hartree--Fock octupole. The second comparison is only a rough one, because the dipole still comes from the point-charge model. Equating $kq\delta/r^2$ to the leading static term gives the crossover distance
\begin{equation}
r_\times=\left(\frac{a_lR^l}{\delta}\right)^{1/(l-1)},
\label{eq:cross}
\end{equation}
which is about 15~\AA\ for TiCl$_4$ and 8~\AA\ for WF$_6$ in the point-charge model at 300~K. Beyond it a dipole of rms size, seen along its own axis, gives the larger potential. This estimate moves one ligand in one direction. If all $N$ ligands moved independently in both transverse directions about a fixed centre, the rms dipole component along a fixed axis would be larger by a factor $\sqrt{2N/3}$, and the crossover would fall to about 11~\AA\ for TiCl$_4$ and 6~\AA\ for WF$_6$. In a free molecule the central atom recoils against the ligands. Because its charge is opposite to theirs, the recoil enlarges the dipole for given ligand displacements and moves the crossover further in. Displacements in opposite directions are equally likely, so this dipole averages to zero and the classification of the permanent moments stands. Its square does not average to zero, so it can contribute to fluctuating forces.

\subsection{Use for deposition precursors}

TiCl$_4$ and WF$_6$ are delivered as vapours to grow titanium- and tungsten-containing films. The temperatures of 300 and 600~K used above are illustrative and are not process settings. For an isolated molecule in the gas, a one-site model of the permanent field must reach $l=3$ for TiCl$_4$ and $l=4$ for WF$_6$. A model with a charge on every atom already contains these moments, though their size is only as good as the charges. At a surface the assumption of full symmetry fails. With the present charges, a lasting sideways shift of one ligand by only 0.1~\AA\ gives a dipole of 0.03 to $0.04\,e\,\text{\AA}$, and its potential at 10~\AA\ along the dipole is of the same order as the static potentials in \eqref{eq:volts}. If the molecule stays neutral, such a dipole is the first permanent moment, and the expansion has to start there. Dispersion and induction are separate interactions, and a weak permanent field does not make them small. The computed values are collected in the numerical output.

\section*{Computed values}
\begin{verbatim}
observation distance along a bond: 10.0 A
TiCl4: R = 2.2 A, q = 0.3 e, first moment l = 3
  symmetry operations 24, invariants for l=0..4: [1, 0, 0, 1, 1]
  largest lower moment (l < 3): 1e-15 e A^l
  leading moment along bond: -7.099 e A^3 = -47.90 e a0^3
  Omega_xyz: -6.148 e A^3
  fitted next-term coefficient: 0.4671 (derived 0.4667)
  potential, leading term: -10.222 mV
  potential, Coulomb sum: -11.366 mV
  size for one bond dipole qR alone: 95.0 mV
  bend: 130 cm^-1, mass 35.5 u
  300 K: rms shift 0.110 A, dipole 0.0330 e A, potential 4.75 mV
  600 K: rms shift 0.154 A, dipole 0.0461 e A, potential 6.64 mV
  HF largest moment, 0 < l < 3: 8e-13 e A^l
  HF leading moment along bond: -2.079 e A^3
  HF leading-term potential: -2.993 mV
  q that reproduces HF moment: 0.088 e
  HF Mulliken charge of ligand: -0.232 e
WF6: R = 1.8 A, q = 0.4 e, first moment l = 4
  symmetry operations 48, invariants for l=0..4: [1, 0, 0, 0, 1]
  largest lower moment (l < 4): 1e-15 e A^l
  leading moment along bond: -14.697 e A^4 = -187.42 e a0^4
  fitted next-term coefficient: 0.2148 (derived 0.2143)
  potential, leading term: -2.116 mV
  potential, Coulomb sum: -2.133 mV
  size for one bond dipole qR alone: 103.7 mV
  bend: 260 cm^-1, mass 19.0 u
  300 K: rms shift 0.079 A, dipole 0.0314 e A, potential 4.52 mV
  600 K: rms shift 0.106 A, dipole 0.0425 e A, potential 6.12 mV
  HF largest moment, 0 < l < 4: 4e-13 e A^l
  HF leading moment along bond: -13.031 e A^4
  HF leading-term potential: -1.876 mV
  q that reproduces HF moment: 0.355 e
  HF Mulliken charge of ligand: -0.434 e
\end{verbatim}
